# A Dirac electron at an electrostatic and a scalar step: a program that tests the result

```python
"""
Dirac electron at a potential step, in units hbar = m = c = 1.
H = sigma_x p + sigma_z (1 + S(x)) + V(x); E includes the rest energy.
V: electrostatic step height, S: Lorentz-scalar step height, both for x > 0.
Result under test: with a = k/(E+1) and b^2 = (E-V-M)/(E-V+M), M = 1+S,
  T = 4ab/(a+b)^2 if b^2 > 0 (b the positive root), and T = 0 otherwise.
Hence V > E+1 transmits (Klein zone), while every S > E-1 reflects totally.
Independent roads: integration through a steep smooth step, numerical modes,
and time-dependent wave packets with no outgoing condition imposed.
"""
import numpy as np
from scipy import constants as const
from scipy.fft import fft, ifft, fftfreq
from scipy.integrate import solve_ivp

SX = np.array([[0.0, 1.0], [1.0, 0.0]])
SZ = np.diag([1.0, -1.0])
ONE = np.eye(2)


def transmission_formula(E, V, S):
    """Closed formula for the sharp step."""
    M = 1.0 + S
    a = np.sqrt((E - 1.0) / (E + 1.0))
    b_squared = (E - V - M) / (E - V + M)
    if b_squared <= 0:
        return 0.0
    b = np.sqrt(b_squared)
    return 4 * a * b / (a + b)**2


def momentum_matrix(E, V, S):
    """Matrix P in p psi = P psi, from the Dirac equation at energy E."""
    return SX @ ((E - V) * ONE - (1.0 + S) * SZ)


def current(psi):
    return float(np.real(np.vdot(psi, SX @ psi)))


def outgoing_mode(E, V, S):
    """Numerical mode that carries current right or decays to the right."""
    values, vectors = np.linalg.eig(momentum_matrix(E, V, S).astype(complex))
    for q, vector in zip(values, vectors.T):
        if abs(q.imag) > 1e-8 * abs(q):
            if q.imag > 0:
                return q, vector
        elif current(vector) > 0:
            return q, vector
    raise RuntimeError("no outgoing mode found")


def split_left(E, psi):
    """Reflection probability and incident current from the left spinor."""
    incident = outgoing_mode(E, 0.0, 0.0)[1]
    reflected = SZ @ incident
    A, B = np.linalg.solve(np.column_stack([incident, reflected]), psi)
    return abs(B / A)**2, abs(A)**2 * current(incident)


def smooth_step(E, V, S, width):
    """Integrate the Dirac equation through (1 + tanh(x/width))/2."""
    start = outgoing_mode(E, V, S)[1]

    def slope(x, psi):
        f = 0.5 * (1 + np.tanh(x / width))
        return 1j * (momentum_matrix(E, f * V, f * S) @ psi)

    run = solve_ivp(slope, (12 * width, -12 * width), start.astype(complex),
                    method="DOP853", rtol=1e-9, atol=1e-11)
    assert run.success
    R, incoming = split_left(E, run.y[:, -1])
    return R, current(start) / incoming


def sharp_match(E, V, S):
    """Match numerical modes at a sharp step."""
    mode = outgoing_mode(E, V, S)[1]
    R, incoming = split_left(E, mode)
    return R, current(mode) / incoming


# Wave-packet grid; the step lies midway between two grid points.
N, LENGTH, DT, TIME = 4096, 400.0, 0.05, 270.0
SIGMA, X_START = 15.0, -80.0
dx = LENGTH / N
x = (np.arange(N) - N / 2 + 0.5) * dx
p = 2 * np.pi * fftfreq(N, dx)
energy_p = np.sqrt(p**2 + 1)


def packet_run(k0, V, S):
    """Propagate a positive-energy packet; return its final spinor."""
    g = np.exp(-SIGMA**2 * (p - k0)**2)
    lower = p / (energy_p + 1)
    norm = np.sqrt(1 + lower**2)
    shift = np.exp(-1j * p * (X_START - x[0]))
    psi = ifft(np.array([g / norm, g * lower / norm]) * shift, axis=1)
    psi /= np.sqrt(np.sum(abs(psi)**2) * dx)
    wall = (x > 0).astype(float)
    phase = np.exp(-1j * DT * np.array([(V + S) * wall, (V - S) * wall]))
    diag = np.cos(energy_p * DT) - 1j * np.sin(energy_p * DT) / energy_p
    off = -1j * np.sin(energy_p * DT) * p / energy_p
    for _ in range(int(round(TIME / DT))):
        f = fft(psi * phase, axis=1)
        psi = ifft(np.array([diag * f[0] + off * f[1],
                             off * f[0] + diag.conj() * f[1]]), axis=1)
    return psi


E = 1.25
k = np.sqrt(E**2 - 1)
a = k / (E + 1)
HEIGHT = 2.5
mc2_joule = const.m_e * const.c**2
mc2_hartree = mc2_joule / const.physical_constants["Hartree energy"][0]
length_bohr = (const.hbar / (const.m_e * const.c)
               / const.physical_constants["Bohr radius"][0])
print(f"mc^2 = {mc2_hartree:.2f} hartree")
print(f"hbar/(mc) = {length_bohr:.6f} bohr")
print(f"total energy E = {E:.2f} mc^2; kinetic energy = {E-1:.2f} mc^2")
print(f"incident momentum k = {k:.4f} mc; spinor ratio a = {a:.4f}")
print(f"Klein zone for this E starts at V = {E+1:.2f} mc^2"
      f" = {(E+1)*mc2_hartree:.0f} hartree")

# Band edges from diagonalization on a momentum grid.
p_scan = np.linspace(-3, 3, 601)
bands_V = np.array([np.linalg.eigvalsh(s * SX + SZ + HEIGHT * ONE)
                    for s in p_scan])
bands_S = np.array([np.linalg.eigvalsh(s * SX + (1 + HEIGHT) * SZ)
                    for s in p_scan])
edges_V = bands_V[:, 0].max(), bands_V[:, 1].min()
edges_S = bands_S[:, 0].max(), bands_S[:, 1].min()
assert np.allclose(edges_V, (HEIGHT - 1, HEIGHT + 1), atol=1e-10)
assert np.allclose(edges_S, (-1 - HEIGHT, 1 + HEIGHT), atol=1e-10)
print(f"gap behind V = 2.5: {edges_V[0]:.2f} to {edges_V[1]:.2f} mc^2")
print(f"gap behind S = 2.5: {edges_S[0]:.2f} to {edges_S[1]:.2f} mc^2")

# Steep smooth steps against the sharp-step formula.
print("height (mc^2) | T electrostatic | T scalar  (sharp step)")
for height in (0.1, 1.0, 2.0, 2.2, 2.5, 5.0, 10.0, 100.0):
    row = []
    for V, S in ((height, 0.0), (0.0, height)):
        T = transmission_formula(E, V, S)
        R_num, T_num = smooth_step(E, V, S, 0.01 / max(1.0, height))
        # The finite rise of the smooth step sets this tolerance.
        assert abs(T_num - T) < 2e-3, (V, S, T_num, T)
        assert abs(R_num + T_num - 1) < 1e-6
        row.append(T)
    print(f"  {height:6.1f}      |  {row[0]:.4f}         |  {row[1]:.4f}")

# Monotonic rise and high-step limit, with numerical modes.
T_rise = [sharp_match(E, V, 0.0)[1] for V in np.linspace(2.26, 50, 300)]
assert np.all(np.diff(T_rise) > 0)
T_limit = 2 * k / (E + k)
assert abs(sharp_match(E, 1e6, 0.0)[1] - T_limit) < 1e-5
print(f"limit of T for V to infinity = {T_limit:.4f}")
for S in np.geomspace(0.26, 1e6, 200):
    R_wall, T_wall = sharp_match(E, 0.0, S)
    assert abs(R_wall - 1) < 1e-9 and abs(T_wall) < 1e-9

# Direction of travel in the Klein zone.
q_klein, mode_klein = outgoing_mode(E, HEIGHT, 0.0)
q = q_klein.real
b = (mode_klein[1] / mode_klein[0]).real
h = 1e-4
band = [np.linalg.eigvalsh(s * SX + SZ + HEIGHT * ONE)[0]
        for s in (q - h, q, q + h)]
velocity = (band[2] - band[0]) / (2 * h)
assert abs(band[1] - E) < 1e-10 and q < 0 and velocity > 0
assert abs(velocity - q / (E - HEIGHT)) < 1e-6
R_wrong = split_left(E, SZ @ mode_klein)[0]
assert R_wrong > 1
print(f"V = 2.5: outgoing q = {q:.4f} mc, ratio b = {b:.4f}")
print(f"V = 2.5: group velocity = {velocity:.4f} c")
R_klein = sharp_match(E, HEIGHT, 0.0)[0]
print(f"V = 2.5: R = {R_klein:.4f}; wrong sign of q gives R = {R_wrong:.4f}")

# Decay behind the scalar step.
depths = []
for S in (HEIGHT, 10.0, 100.0):
    q_wall, mode_wall = outgoing_mode(E, 0.0, S)
    kappa = np.sqrt((1 + S)**2 - E**2)
    assert abs(q_wall - 1j * kappa) < 1e-8 * kappa
    ratio = mode_wall[1] / mode_wall[0]
    assert abs(ratio.real) < 1e-10
    depths.append(1 / (2 * q_wall.imag))
    print(f"S = {S:.1f} mc^2: kappa = {q_wall.imag:.4f} mc/hbar,"
          f" b = {ratio.imag:.4f} i, depth = {depths[-1]:.5f} hbar/(mc)")
assert depths[0] > depths[1] > depths[2]
print(f"depth for S = 2.5 in bohr = {depths[0]*length_bohr:.6f}")

# A smoother electrostatic rise weakens the Klein transmission.
T_wide = smooth_step(E, HEIGHT, 0.0, 1.0)[1]
assert T_wide < 0.5 * transmission_formula(E, HEIGHT, 0.0)
print(f"V = 2.5, tanh step of width 1 hbar/(mc): T = {T_wide:.4f}")

# Wave packets: probability, position and momentum behind each step.
weight = np.exp(-2 * SIGMA**2 * (p - k)**2)
used = weight > 1e-12
weight = weight[used] / weight[used].sum()
E_used = energy_p[used]
T_used = np.array([transmission_formula(e, HEIGHT, 0.0) for e in E_used])
T_expected = np.sum(weight * T_used)
q_used = -np.sqrt((E_used - HEIGHT)**2 - 1)
q_expected = np.sum(weight * T_used * q_used) / T_expected

psi_V = packet_run(k, HEIGHT, 0.0)
psi_S = packet_run(k, 0.0, HEIGHT)
density_V = np.sum(abs(psi_V)**2, axis=0) * dx
density_S = np.sum(abs(psi_S)**2, axis=0) * dx
T_packet = density_V[x > 0].sum()
leak_S = density_S[x > 0].sum()
x_packet = np.sum((x * density_V)[x > 0]) / T_packet
spectrum = np.sum(abs(fft(psi_V * (x > 0), axis=1))**2, axis=0)
q_packet = np.sum(p * spectrum) / spectrum.sum()
assert abs(density_V.sum() - 1) < 1e-8 and abs(density_S.sum() - 1) < 1e-8
# Grid spacing and time step blur the sharp step slightly.
assert abs(T_packet - T_expected) < 0.01, (T_packet, T_expected)
assert abs(q_packet - q_expected) < 0.01, (q_packet, q_expected)
assert x_packet > 50
assert leak_S < 1e-3, leak_S
print(f"packet: start x = {X_START:.0f}, width = {SIGMA:.0f} hbar/(mc),"
      f" run time = {TIME:.0f} hbar/(mc^2)")
print(f"packet, V = 2.5: transmitted probability = {T_packet:.4f}")
print(f"packet, V = 2.5: formula averaged over packet = {T_expected:.4f}")
print(f"packet, V = 2.5: mean x behind step = {x_packet:.1f} hbar/(mc)")
print(f"packet, V = 2.5: mean p behind step = {q_packet:.4f} mc"
      f" (expected {q_expected:.4f} mc)")
print(f"packet, S = 2.5: probability behind step = {leak_S:.1e}")
print("all tests passed")
```

Printed output:

```
mc^2 = 18778.87 hartree
hbar/(mc) = 0.007297 bohr
total energy E = 1.25 mc^2; kinetic energy = 0.25 mc^2
incident momentum k = 0.7500 mc; spinor ratio a = 0.3333
Klein zone for this E starts at V = 2.25 mc^2 = 42252 hartree
gap behind V = 2.5: 1.50 to 3.50 mc^2
gap behind S = 2.5: -3.50 to 3.50 mc^2
height (mc^2) | T electrostatic | T scalar  (sharp step)
     0.1      |  0.9866         |  0.9810
     1.0      |  0.0000         |  0.0000
     2.0      |  0.0000         |  0.0000
     2.2      |  0.0000         |  0.0000
     2.5      |  0.3600         |  0.0000
     5.0      |  0.6455         |  0.0000
    10.0      |  0.7065         |  0.0000
   100.0      |  0.7462         |  0.0000
limit of T for V to infinity = 0.7500
V = 2.5: outgoing q = -0.7500 mc, ratio b = 3.0000
V = 2.5: group velocity = 0.6000 c
V = 2.5: R = 0.6400; wrong sign of q gives R = 1.5625
S = 2.5 mc^2: kappa = 3.2692 mc/hbar, b = 0.6882 i, depth = 0.15294 hbar/(mc)
S = 10.0 mc^2: kappa = 10.9287 mc/hbar, b = 0.8921 i, depth = 0.04575 hbar/(mc)
S = 100.0 mc^2: kappa = 100.9923 mc/hbar, b = 0.9877 i, depth = 0.00495 hbar/(mc)
depth for S = 2.5 in bohr = 0.001116
V = 2.5, tanh step of width 1 hbar/(mc): T = 0.0425
packet: start x = -80, width = 15 hbar/(mc), run time = 270 hbar/(mc^2)
packet, V = 2.5: transmitted probability = 0.3602
packet, V = 2.5: formula averaged over packet = 0.3591
packet, V = 2.5: mean x behind step = 81.7 hbar/(mc)
packet, V = 2.5: mean p behind step = -0.7491 mc (expected -0.7491 mc)
packet, S = 2.5: probability behind step = 4.4e-08
all tests passed
```
